# Random dimer adsorption on a row jams at 1 − exp(−2): verification in Python

```python
"""
Random irreversible adsorption of dimers on a row of sites.
Result under test: occupied fraction theta(t) = 1 - exp(-2 q), with
q = 1 - exp(-k t), so theta -> 1 - exp(-2), with isolated vacancies only.
k    : attempt rate per nearest-neighbour pair of sites (bond)
E_n  : probability that n given consecutive sites are all empty
p_m  : probability that the end bond of a half-row of m bonds never adsorbs
V_L  : mean number of vacancies in a jammed open row of L sites
Time enters the master equation only through the product x = k t.
"""
from fractions import Fraction
from itertools import permutations
from math import factorial
import numpy as np
from scipy.integrate import solve_ivp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import expm_multiply

rng = np.random.default_rng(12345)


def empty_run(n, x):
    """Derived formula for E_n at x = k t."""
    return np.exp(-(n - 1) * x - 2 * (1 - np.exp(-x)))


def end_bond_free(m):
    """Derived formula for p_m, as an exact fraction."""
    return sum(Fraction((-1) ** j, factorial(j)) for j in range(m + 1))


theta_jam = 1 - np.exp(-2)

# Model parameters
k_rate = 5.0        # 1/s
spacing = 0.4       # nm
row_sites = 20
target = 0.99       # fraction of the jamming coverage
times = [0.05, 0.1, 0.2, 0.5, 1.0]  # s

# Full master equation on a ring: every occupation pattern is a state.
ring = 14
states = np.arange(2 ** ring)
rows, cols, vals = [], [], []
for b in range(ring):
    pair = (1 << b) | (1 << ((b + 1) % ring))
    free = states[(states & pair) == 0]
    rows += [free | pair, free]
    cols += [free, free]
    vals += [np.ones(free.size), -np.ones(free.size)]
generator = coo_matrix(
    (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
    shape=(2 ** ring, 2 ** ring)).tocsc()
start = np.zeros(2 ** ring)
start[0] = 1.0


def ring_distribution(x):
    return expm_multiply(generator * x, start)


def ring_empty(prob, n):
    return prob[(states & ((1 << n) - 1)) == 0].sum()


# The ring differs from the infinite row only where a run to the left and
# a run to the right together span it, an effect of order 2**11/11! times
# small factors for the cases below.
max_ring_error = 0.0
for x in [k_rate * t for t in times]:
    prob = ring_distribution(x)
    assert abs(prob.sum() - 1) < 1e-10
    for n in range(1, 5):
        err = abs(ring_empty(prob, n) - empty_run(n, x))
        max_ring_error = max(max_ring_error, err)
    isolated = prob[(states & 7) == 5].sum()
    formula = empty_run(1, x) - 2 * empty_run(2, x) + empty_run(3, x)
    max_ring_error = max(max_ring_error, abs(isolated - formula))
assert max_ring_error < 1e-5

# Coverage rate equals twice k times the probability of an empty pair.
h = 1e-5
for x in (0.3, 1.0, 2.5):
    slope = (empty_run(1, x - h) - empty_run(1, x + h)) / (2 * h)
    assert abs(slope - 2 * empty_run(2, x)) < 1e-8

# Time to reach the target fraction of jamming, checked on the ring.
q_target = -0.5 * np.log(1 - target * theta_jam)
x_target = -np.log(1 - q_target)
ring_cov = 1 - ring_empty(ring_distribution(x_target), 1)
assert abs(ring_cov - target * theta_jam) < 1e-5

# Enumerate all orders of first attempts on a half-row of m bonds.
for m in range(1, 8):
    unadsorbed = 0
    for order in permutations(range(m)):
        filled = [False] * (m + 1)
        end_adsorbed = False
        for b in order:
            if not filled[b] and not filled[b + 1]:
                filled[b] = filled[b + 1] = True
                end_adsorbed = end_adsorbed or b == 0
        unadsorbed += not end_adsorbed
    assert Fraction(unadsorbed, factorial(m)) == end_bond_free(m)

# Exact recursion: the first dimer splits an open row into two open rows.
V_exact = [Fraction(0), Fraction(1)]
for L in range(2, 31):
    V_exact.append(Fraction(2, L - 1) * sum(V_exact[:L - 1]))
p = [end_bond_free(m) for m in range(30)]
for L in range(1, 31):
    assert V_exact[L] == sum(p[i] * p[L - 1 - i] for i in range(L))
V_row = float(V_exact[row_sites])
V_asym = (row_sites + 2) * np.exp(-2)
assert abs(V_row - V_asym) < 1e-9

# Late approach to jamming; a jammed ring is one dimer plus an open row.
x_late = 6.0
ring_jam = float(V_exact[ring - 2]) / ring
late_gap = ring_empty(ring_distribution(x_late), 1) - ring_jam
late_ratio = late_gap / (2 * np.exp(-2) * np.exp(-x_late))
assert abs(late_ratio - 1) < 0.01

# Mean and variance of the vacancy number from the same splitting.
Lmax = 400
mean = np.zeros(Lmax + 1)
second = np.zeros(Lmax + 1)
mean[1] = second[1] = 1.0
for L in range(2, Lmax + 1):
    left = mean[:L - 1]
    mean[L] = 2 * left.sum() / (L - 1)
    second[L] = 2 * (second[:L - 1].sum() + left @ left[::-1]) / (L - 1)
variance = second - mean ** 2
var_slope = (variance[400] - variance[200]) / 200
assert abs(var_slope - (variance[200] - variance[100]) / 100) < 1e-8

# Direct simulation of many short rows.
samples = 40000
idx = np.arange(samples)
attempts = np.argsort(rng.random((samples, row_sites - 1)), axis=1)
occ = np.zeros((samples, row_sites), dtype=bool)
for j in range(row_sites - 1):
    b = attempts[:, j]
    ok = ~(occ[idx, b] | occ[idx, b + 1])
    occ[idx[ok], b[ok]] = True
    occ[idx[ok], b[ok] + 1] = True
holes = row_sites - occ.sum(axis=1)
sd_row = np.sqrt(variance[row_sites])
assert abs(holes.mean() - V_row) < 5 * sd_row / np.sqrt(samples)
assert abs(holes.var() / variance[row_sites] - 1) < 0.05
profile = np.array([float(p[i] * p[row_sites - 1 - i])
                    for i in range(row_sites)])
sim_profile = 1 - occ.mean(axis=0)
assert np.max(np.abs(sim_profile - profile)) < 2.5 / np.sqrt(samples)

# One long row: the fraction in a single sample approaches the mean.
long_sites = 400000
filled = bytearray(long_sites)
for b in rng.permutation(long_sites - 1).tolist():
    if not filled[b] and not filled[b + 1]:
        filled[b] = filled[b + 1] = 1
long_occ = np.frombuffer(filled, dtype=np.uint8)
long_cov = long_occ.mean()
long_sd = np.sqrt(var_slope / long_sites)
empty_pairs = int(np.sum((long_occ[:-1] == 0) & (long_occ[1:] == 0)))
assert abs(long_cov - theta_jam) < 5 * long_sd
assert empty_pairs == 0


# Uncorrelated closure E_2 = E_1**2, integrated numerically.
def closure_coverage(x):
    return 2 * x / (1 + 2 * x)


x_end = k_rate * times[-1]
sol = solve_ivp(lambda x, y: 2 * (1 - y) ** 2, (0, x_end), [0.0],
                rtol=1e-10, atol=1e-12)
assert abs(sol.y[0, -1] - closure_coverage(x_end)) < 1e-7
assert closure_coverage(x_end) > theta_jam

print(f"attempt rate per bond k = {k_rate:.1f} 1/s")
print(f"site spacing = {spacing:.1f} nm")
print(f"short row length = {row_sites} sites")
print("During the pulse (fractions and probabilities, no unit):")
for t in times:
    x = k_rate * t
    e1, e2, e3 = (empty_run(n, x) for n in (1, 2, 3))
    print(f"t = {t:.2f} s: kt = {x:.2f}, q = {1 - np.exp(-x):.4f}, "
          f"theta = {1 - e1:.4f}")
    print(f"   E1 = {e1:.4f}, E2 = {e2:.5f}, E2/E1 = {e2 / e1:.4f}, "
          f"isolated = {e1 - 2 * e2 + e3:.4f}")
    print(f"   uncorrelated closure theta = {closure_coverage(x):.4f}")
print(f"jamming coverage = {theta_jam:.6f}")
print(f"jammed vacancy fraction = {np.exp(-2):.6f}")
print(f"vacancy density = {np.exp(-2) / spacing:.4f} 1/nm")
print(f"mean vacancy spacing = {np.exp(2):.3f} sites")
print(f"mean vacancy spacing = {np.exp(2) * spacing:.3f} nm")
print(f"target coverage (99% of jamming) = {target * theta_jam:.5f}")
print(f"q at target = {q_target:.5f}, kt at target = {x_target:.4f}")
print(f"time to target = {x_target / k_rate:.4f} s")
print(f"late-approach ratio, ring/formula, kt = 6: {late_ratio:.5f}")
print(f"largest ring-formula difference = {max_ring_error:.1e}")
print("p_m, m = 0..5: " + ", ".join(f"{float(v):.5f}" for v in p[:6]))
print(f"short row: mean vacancies V_L = {V_row:.5f}")
print(f"short row: (L+2) exp(-2) = {V_asym:.5f}")
print(f"extra vacancies from two ends = {2 * np.exp(-2):.5f}")
print(f"short row: mean coverage = {1 - V_row / row_sites:.5f}")
print(f"short row: s.d. of vacancy number = {sd_row:.4f}")
print(f"simulated short rows = {samples}")
print(f"simulated mean vacancies = {holes.mean():.4f}")
print(f"simulated s.d. of vacancy number = {holes.std():.4f}")
print("vacancy probability, sites 1..5: "
      + ", ".join(f"{v:.4f}" for v in profile[:5]))
print(f"vacancy-number variance per added site = {var_slope:.6f}")
print(f"long simulated row = {long_sites} sites")
print(f"long row: coverage = {long_cov:.5f}")
print(f"long row: predicted s.d. of coverage = {long_sd:.5f}")
print(f"long row: adjacent empty pairs = {empty_pairs}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
attempt rate per bond k = 5.0 1/s
site spacing = 0.4 nm
short row length = 20 sites
During the pulse (fractions and probabilities, no unit):
t = 0.05 s: kt = 0.25, q = 0.2212, theta = 0.3575
   E1 = 0.6425, E2 = 0.50037, E2/E1 = 0.7788, isolated = 0.0314
   uncorrelated closure theta = 0.3333
t = 0.10 s: kt = 0.50, q = 0.3935, theta = 0.5448
   E1 = 0.4552, E2 = 0.27611, E2/E1 = 0.6065, isolated = 0.0705
   uncorrelated closure theta = 0.5000
t = 0.20 s: kt = 1.00, q = 0.6321, theta = 0.7175
   E1 = 0.2825, E2 = 0.10391, E2/E1 = 0.3679, isolated = 0.1129
   uncorrelated closure theta = 0.6667
t = 0.50 s: kt = 2.50, q = 0.9179, theta = 0.8405
   E1 = 0.1595, E2 = 0.01309, E2/E1 = 0.0821, isolated = 0.1344
   uncorrelated closure theta = 0.8333
t = 1.00 s: kt = 5.00, q = 0.9933, theta = 0.8628
   E1 = 0.1372, E2 = 0.00092, E2/E1 = 0.0067, isolated = 0.1353
   uncorrelated closure theta = 0.9091
jamming coverage = 0.864665
jammed vacancy fraction = 0.135335
vacancy density = 0.3383 1/nm
mean vacancy spacing = 7.389 sites
mean vacancy spacing = 2.956 nm
target coverage (99% of jamming) = 0.85602
q at target = 0.96903, kt at target = 3.4749
time to target = 0.6950 s
late-approach ratio, ring/formula, kt = 6: 1.00249
largest ring-formula difference = 7.2e-08
p_m, m = 0..5: 1.00000, 0.00000, 0.50000, 0.33333, 0.37500, 0.36667
short row: mean vacancies V_L = 2.97738
short row: (L+2) exp(-2) = 2.97738
extra vacancies from two ends = 0.27067
short row: mean coverage = 0.85113
short row: s.d. of vacancy number = 1.2696
simulated short rows = 40000
simulated mean vacancies = 2.9739
simulated s.d. of vacancy number = 1.2666
vacancy probability, sites 1..5: 0.3679, 0.0000, 0.1839, 0.1226, 0.1380
vacancy-number variance per added site = 0.073263
long simulated row = 400000 sites
long row: coverage = 0.86443
long row: predicted s.d. of coverage = 0.00043
long row: adjacent empty pairs = 0
ALL CHECKS PASSED
```
